# Scattering-matrix composition for thick-oxide tunnelling, and where transfer matrices lose precision: verification in Python

```python
# Result under test: scattering matrices composed slice by slice through an oxide
# barrier stay bounded and accurate, while the equivalent transfer matrix P loses
# its determinant, and all that rests on it, with relative error of order eps/T,
# provided that the barrier encloses no well.
# Symbols: E energy (eV), V potential (eV), m mass (free electron masses),
# w slice width (nm), k wave number (1/nm), q = k/m, p = exp(i k w),
# S = (r, t, r', t'): reflection and transmission from the left, then from the right,
# P = (P11, P12, P21, P22): amplitudes on the right from amplitudes on the left,
# T transmission probability, K = sum of kappa*w over evanescent slices.
from functools import reduce
from itertools import accumulate
import numpy as np
import mpmath as mp
from scipy import constants as const

mp.mp.dps = 80
EPS = np.finfo(float).eps
C = float(np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9)  # 1/(nm sqrt(eV))
BARRIER, M_OX, M_SI = 3.1, 0.4, 0.9
ENERGY, THICK, FIELD = 0.1, 8.0, 2.0   # eV, nm, MV/cm
PER_NM = 20                            # slices per nm


def oxide(d, field, slices, m_ox=M_OX, m_si=M_SI):
    """Potential and mass of contact, slices, contact; slice widths."""
    f = 0.1 * field                    # V/nm
    h = d / slices
    x = (np.arange(slices) + 0.5) * h
    V = np.concatenate(([0.0], BARRIER - f * x, [-f * d]))
    m = np.concatenate(([m_si], np.full(slices, m_ox), [m_si]))
    w = np.concatenate(([0.0], np.full(slices, h), [0.0]))
    return V, m, w


def waves(E, model):
    k = [C * np.sqrt(m * (E - V) + 0j) for V, m, w in zip(*model)]
    q = [kj / m for kj, m in zip(k, model[1])]
    p = [np.exp(1j * kj * w) for kj, w in zip(k[:-1], model[2][:-1])]
    return q, p


def waves_precise(E, model):
    q, p = [], []
    for V, m, w in zip(*model):
        V, m, w = (mp.mpf(float(u)) for u in (V, m, w))
        k = mp.mpf(C) * mp.sqrt(mp.mpc(m * (mp.mpf(E) - V)))
        q.append(k / m)
        p.append(mp.exp(mp.mpc(0, 1) * k * w))
    return q, p[:-1]


def scattering_elements(q, p):
    out = []
    for j in range(len(q) - 1):
        if j > 0:
            out.append((0.0, p[j], 0.0, p[j]))
        a, b = q[j], q[j + 1]
        out.append(((a - b) / (a + b), 2 * a / (a + b),
                    (b - a) / (a + b), 2 * b / (a + b)))
    return out


def compose(A, B):
    rA, tA, rA2, tA2 = A
    rB, tB, rB2, tB2 = B
    D = 1 - rA2 * rB
    return (rA + tA2 * rB * tA / D, tA * tB / D,
            rB2 + tB * rA2 * tB2 / D, tA2 * tB2 / D)


def transfer_elements(q, p):
    out = []
    for j in range(len(q) - 1):
        if j > 0:
            out.append((p[j], 0, 0, 1 / p[j]))
        rho = q[j] / q[j + 1]
        out.append(((1 + rho) / 2, (1 - rho) / 2, (1 - rho) / 2, (1 + rho) / 2))
    return out


def multiply(X, Y):
    a, b, c, d = X
    e, f, g, h = Y
    return a * e + b * g, a * f + b * h, c * e + d * g, c * f + d * h


def transfer(q, p):
    return reduce(lambda P, X: multiply(X, P), transfer_elements(q, p))


def transmission(E, model):
    q, p = waves(E, model)
    t = reduce(compose, scattering_elements(q, p))[1]
    return (q[-1] / q[0]).real * np.abs(t) ** 2


def action(E, model):
    V, m, w = model
    return float(np.sum(C * np.sqrt(m * np.maximum(V - E, 0)) * w))


def airy_transmission(E, d, field):
    """Exact solution of the linear barrier, without slices."""
    f = mp.mpf(0.1 * field)
    alpha = mp.cbrt(mp.mpf(C) ** 2 * M_OX * f)
    z0 = alpha * (BARRIER - E) / f
    zd = z0 - alpha * d
    q0 = C * mp.sqrt(mp.mpf(E) / M_SI)
    qR = C * mp.sqrt((E + f * d) / M_SI)
    g = -mp.mpc(0, 1) * qR * M_OX / alpha
    ca = mp.pi * (mp.airybi(zd, derivative=1) - g * mp.airybi(zd))
    cb = mp.pi * (g * mp.airyai(zd) - mp.airyai(zd, derivative=1))
    psi = ca * mp.airyai(z0) + cb * mp.airybi(z0)
    slope = -alpha / M_OX * (ca * mp.airyai(z0, derivative=1)
                             + cb * mp.airybi(z0, derivative=1))
    incident = (psi + slope / (mp.mpc(0, 1) * q0)) / 2
    return float(qR / q0 / abs(incident) ** 2)


# --- composed S against an 80-digit transfer product, all four amplitudes
worst = 0.0
for d in (1.0, THICK):
    model = oxide(d, FIELD, int(d * PER_NM))
    q, p = waves(ENERGY, model)
    S = reduce(compose, scattering_elements(q, p))
    P = transfer(*waves_precise(ENERGY, model))
    detP = P[0] * P[3] - P[1] * P[2]
    exact = (-P[2] / P[3], detP / P[3], P[1] / P[3], 1 / P[3])
    worst = max([worst] + [float(abs(mp.mpc(complex(s)) / e - 1))
                           for s, e in zip(S, exact)])
    if d == 1.0:
        T1 = (q[-1] / q[0]).real * abs(S[1]) ** 2
        assert abs(abs(S[0]) ** 2 + T1 - 1) < 1e-12
assert worst < 1e-11

# model, q, p, S, P, detP now belong to the thick oxide
T = float((q[-1] / q[0]).real * abs(S[1]) ** 2)
K = action(ENERGY, model)
assert abs(complex(detP) / (q[0] / q[-1]) - 1) < 1e-12
cancellation = float(abs(P[0] * P[3] / detP))
assert abs(cancellation * T - 1) < 1e-10
second = float(abs(P[1] * P[2] / detP))
assert abs(second * T / (1 - T) - 1) < 1e-10
# rounding only the storage of the four entries already ruins the determinant
R4 = [mp.mpc(complex(u)) for u in P]
storage_error = float(abs((R4[0] * R4[3] - R4[1] * R4[2]) / detP - 1))
assert storage_error > 1e10

# --- slices against the exact Airy solution
T_airy = airy_transmission(ENERGY, THICK, FIELD)
slice_error = [transmission(ENERGY, oxide(THICK, FIELD, n)) / T_airy - 1
               for n in (160, 320)]
order_ratio = slice_error[0] / slice_error[1]
assert abs(slice_error[0]) < 2e-3 and 3.8 < order_ratio < 4.2

# --- boundedness of every partial composition
elements = scattering_elements(q, p)
prefix = list(accumulate(elements, compose))
suffix = list(accumulate(reversed(elements), lambda B, A: compose(A, B)))[::-1]
partial = np.abs(np.array(prefix + suffix, dtype=complex))
assert partial[:, [0, 2]].max() <= 1 + 1e-12
assert partial.max() <= 2 + 1e-12
largest_P = max(float(abs(u)) for u in P)

# --- loss of precision, median over 41 nearby energies
energies = np.linspace(0.08, 0.12, 41)


def loss(d, field):
    mod = oxide(d, field, int(d * PER_NM))
    qq, pp = waves(energies, mod)
    t = reduce(compose, scattering_elements(qq, pp))[1]
    P11, P12, P21, P22 = transfer(qq, pp)
    difference = P11 - P12 * P21 / P22
    dominant = qq[0] / qq[-1] / P22
    TT = np.median((qq[-1] / qq[0]).real * np.abs(t) ** 2)
    return (action(ENERGY, mod), TT, np.median(np.abs(difference / t - 1)),
            np.max(np.abs(dominant / t - 1)))


thicknesses = (1.0, 2.0, 3.0, 4.0, 6.0, 8.0)
table = [loss(d, FIELD) for d in thicknesses]
high_field = loss(THICK, 10.0)
for row in table + [high_field]:
    assert 1e-2 < row[2] * row[1] / EPS < 1e3
    assert row[3] < 1e-11
error_slope = np.polyfit([-np.log(r[1]) for r in table],
                         [np.log(r[2]) for r in table], 1)[0]
assert abs(error_slope - 1) < 0.1
assert high_field[2] < 1e-2 < 1 < table[-1][2]

# --- wave function inside the oxide


def march(r, steps):
    a, b, psi = 1, r, []
    for i, (A, B, Cc, D) in enumerate(steps):
        a, b = A * a + B * b, Cc * a + D * b
        if i % 2 == 0:
            psi.append(abs(a + b))
    return np.array([float(u) for u in psi])


marched = march(S[0], transfer_elements(q, p))
true_wave = march(exact[0], transfer_elements(*waves_precise(ENERGY, model)))
composed = []
for i in range(0, len(elements), 2):
    rB = suffix[i + 1][0] if i + 1 < len(elements) else 0.0
    composed.append(abs((1 + rB) * prefix[i][1] / (1 - prefix[i][2] * rB)))
composed = np.array(composed)
wave_error = np.max(np.abs(composed / true_wave - 1))
assert wave_error < 1e-11
turn = int(np.argmin(marched))
kappa_w = C * np.sqrt(model[1][1:-1] * (model[0][1:-1] - ENERGY)) * model[2][1:-1]
K_turn = float(np.sum(kappa_w[:turn]))
K_limit = 0.5 * np.log(1 / EPS)
assert abs(K_turn - K_limit) < 3
assert marched[-1] > 1e6 * true_wave[-1]

# --- overflow in a 200 nm field-free oxide
flat = oxide(200.0, 0.0, 20)
qf, pf = waves(ENERGY, flat)
with np.errstate(all="ignore"):
    P_flat = transfer(qf, pf)
    S_flat = reduce(compose, scattering_elements(qf, pf))
assert not np.all(np.isfinite(np.array(P_flat, dtype=complex)))
assert abs(S_flat[0] - (qf[0] - qf[1]) / (qf[0] + qf[1])) < 1e-13
kappa_flat = C * np.sqrt(M_OX * (BARRIER - ENERGY))
overflow_nm = np.log(np.finfo(float).max) / kappa_flat

# --- size of neglected effects, as factors on T
n = int(THICK * PER_NM)
f_mass = transmission(ENERGY, oxide(THICK, FIELD, n, m_ox=0.5)) / T
f_contact = transmission(ENERGY, oxide(THICK, FIELD, n, m_si=0.2)) / T
V, m, w = oxide(THICK, FIELD, n)
m[1:-1] *= 1 - (V[1:-1] - ENERGY) / 9.0      # two-band dispersion, gap 9 eV
f_band = transmission(ENERGY, (V, m, w)) / T
V, m, w = oxide(THICK, FIELD, n)
x = (np.arange(n) + 0.5) * THICK / n
image = const.e / (16 * np.pi * const.epsilon_0 * 2.1) * 1e9   # eV nm
V[1:-1] = np.maximum(V[1:-1] - image * (1 / x + 1 / (THICK - x)), -0.1 * FIELD * x)
f_image = transmission(ENERGY, (V, m, w)) / T
grid = 0.005 + 0.01 * np.arange(400)
T_grid = transmission(grid, oxide(THICK, FIELD, 80))
thermal = []
for temperature in (300.0, 358.0):
    kT = const.k * temperature / const.e
    thermal.append(np.sum(T_grid * np.exp(-grid / kT)) * 0.01 / kT / T)
coverage = 1e-6
f_trap = coverage * np.sqrt(T) / T

print(f"barrier {BARRIER} eV, E {ENERGY} eV, oxide {THICK} nm, field {FIELD} MV/cm")
print(f"masses: oxide {M_OX}, contacts {M_SI} (free electron masses)")
print(f"slices {n}, width {THICK / n:.3f} nm, oxide drop {0.1 * FIELD * THICK:.2f} V")
print(f"k left {q[0].real * M_SI:.4f}, k right {q[-1].real * M_SI:.4f} 1/nm")
print(f"kappa first slice {q[1].imag * M_OX:.4f}, last {q[-2].imag * M_OX:.4f} 1/nm")
print(f"q left {q[0].real:.4f}, first slice {q[1].imag:.4f} i (1/nm per mass)")
print(f"first interface r {elements[0][0]:.4f}, t {elements[0][1]:.4f}")
print(f"first interface r' {elements[0][2]:.4f}, t' {elements[0][3]:.4f}")
print(f"first slice decay factor p {p[1].real:.4f}")
print(f"K {K:.3f}, exp(-2K) {np.exp(-2 * K):.3e}")
print(f"composed |t| {abs(S[1]):.4e}, T {T:.4e}")
print(f"Airy T {T_airy:.4e}, slice error {slice_error[0]:.2e}")
print(f"slice error at 320 slices {slice_error[1]:.2e}, ratio {order_ratio:.3f}")
print(f"largest relative error of composed S {worst:.1e}")
print(f"largest entry: partial S {partial.max():.3f}, P {largest_P:.3e}")
print(f"|P11 P22|/det {cancellation:.4e}, 1/T {1 / T:.4e}")
print(f"machine eps {EPS:.3e}, eps/T {EPS / T:.2e}")
print(f"det error from rounding stored entries only {storage_error:.1e}")
print("d (nm), K, T, error of t by difference, error of t by P22:")
for d, row in zip(thicknesses, table):
    print(f"  {d:.0f}  {row[0]:.2f}  {row[1]:.2e}  {row[2]:.1e}  {row[3]:.1e}")
print(f"slope of ln(error) against ln(1/T) {error_slope:.3f}")
print(f"8 nm at 10 MV/cm: K {high_field[0]:.2f}, T {high_field[1]:.2e}")
print(f"  error by difference {high_field[2]:.1e}, by P22 {high_field[3]:.1e}")
print("x (nm), |psi| composed, |psi| marched (incident amplitude 1):")
for pos in (0, 2, 3, 4, 6, 8):
    i = pos * PER_NM
    print(f"  {pos}  {composed[i]:.3e}  {marched[i]:.3e}")
print(f"largest relative error of composed wave {wave_error:.1e}")
print(f"marched minimum at {turn * THICK / n:.2f} nm, K(x) {K_turn:.2f}")
print(f"half ln(1/eps) {K_limit:.2f}")
print(f"field-free kappa {kappa_flat:.3f} 1/nm, overflow near {overflow_nm:.0f} nm")
print(f"200 nm: composed r {S_flat[0]:.4f}, |t| in double {abs(S_flat[1]):.1e}")
print("factors on T from neglected effects:")
print(f"  oxide mass 0.5: {f_mass:.1e}; contact mass 0.2: {f_contact:.2f}")
print(f"  two-band dispersion, gap 9 eV, same band-edge mass: {f_band:.1e}")
print(f"  image force, one image per metal face, permittivity 2.1: {f_image:.1e}")
print(f"  thermal average 300 K: {thermal[0]:.2f}; 358 K: {thermal[1]:.2f}")
print(f"  traps dividing K equally, assumed coverage {coverage:.0e}: {f_trap:.0e} (rough)")
print(f"field / rough breakdown field of 10 MV/cm: {FIELD / 10.0:.2f}")
print("verified")
```

It prints:

```
barrier 3.1 eV, E 0.1 eV, oxide 8.0 nm, field 2.0 MV/cm
masses: oxide 0.4, contacts 0.9 (free electron masses)
slices 160, width 0.050 nm, oxide drop 1.60 V
k left 1.5370, k right 6.3370 1/nm
kappa first slice 5.6075, last 3.8407 1/nm
q left 1.7077, first slice 14.0187 i (1/nm per mass)
first interface r -0.9708-0.2401j, t 0.0292-0.2401j
first interface r' 0.9708+0.2401j, t' 1.9708+0.2401j
first slice decay factor p 0.7555
K 38.230, exp(-2K) 6.217e-34
composed |t| 1.1745e-17, T 5.6878e-34
Airy T 5.6878e-34, slice error 6.02e-06
slice error at 320 slices 1.55e-06, ratio 3.885
largest relative error of composed S 1.5e-15
largest entry: partial S 1.985, P 2.065e+16
|P11 P22|/det 1.7582e+33, 1/T 1.7582e+33
machine eps 2.220e-16, eps/T 3.90e+17
det error from rounding stored entries only 1.6e+17
d (nm), K, T, error of t by difference, error of t by P22:
  1  5.52  6.45e-06  2.9e-11  2.3e-15
  2  10.84  1.98e-10  9.5e-07  2.6e-15
  3  15.96  8.32e-15  2.0e-02  3.6e-15
  4  20.88  5.08e-19  3.5e+02  4.0e-15
  6  30.04  6.67e-27  2.5e+10  4.0e-15
  8  38.23  5.69e-34  2.3e+17  5.2e-15
slope of ln(error) against ln(1/T) 0.995
8 nm at 10 MV/cm: K 11.23, T 7.45e-11
  error by difference 1.5e-05, by P22 4.7e-15
x (nm), |psi| composed, |psi| marched (incident amplitude 1):
  0  2.424e-01  2.424e-01
  2  4.918e-06  4.918e-06
  3  2.991e-08  3.016e-08
  4  2.246e-10  3.518e-08
  6  2.483e-14  3.495e-04
  8  1.175e-17  1.342e+00
largest relative error of composed wave 1.4e-15
marched minimum at 3.50 nm, K(x) 18.45
half ln(1/eps) 18.02
field-free kappa 5.612 1/nm, overflow near 126 nm
200 nm: composed r -0.9708-0.2399j, |t| in double 0.0e+00
factors on T from neglected effects:
  oxide mass 0.5: 1.4e-04; contact mass 0.2: 1.93
  two-band dispersion, gap 9 eV, same band-edge mass: 2.3e+04
  image force, one image per metal face, permittivity 2.1: 3.0e+02
  thermal average 300 K: 0.19; 358 K: 0.28
  traps dividing K equally, assumed coverage 1e-06: 4e+10 (rough)
field / rough breakdown field of 10 MV/cm: 0.20
verified
```
